# Early growth and later fate of an intermediate phase in a finite couple

Two niobium films, 1000 nm and 400 nm thick, carry the same surface oxide and are heated in the same way in a model without gas exchange. After 100 s each has grown an intermediate suboxide of about 0.72 nm, measured as the equivalent thickness of pure metal. In the thicker film this layer later disappears, at about 1960 s. In the thinner film 1.03 nm, measured in the same way, remains at 6000 s and stays. The early fluxes explain the common growth; the mean composition explains the opposite fates.

## Setting and assumptions

The couple is planar and sealed. Solute moves and host atoms do not. Let \(x\) be depth measured as the equivalent thickness of pure host metal, and \(u\) the number of solute atoms per host atom. The swelling of a compound then drops out of the balances. All thicknesses below are host-equivalent unless called real.

From the surface \(x=0\) inward lie \(\gamma\) up to \(a(t)\), \(\beta\) up to \(b(t)\), and \(\alpha\) up to \(L\). Phase \(\gamma\) is a line compound with \(u=u_\gamma\). Phase \(\beta\) exists for \(u_1\le u\le u_2\), with mean \(u_\beta=(u_1+u_2)/2\). Phase \(\alpha\) dissolves solute up to \(u_s\), and \(u_s<u_1<u_2<u_\gamma\). Initially \(\gamma\) fills \(0<x<a_0\), the rest is solute-free \(\alpha\), and \(\beta\) has zero thickness but is nucleated.

The diffusivities \(D\) in \(\alpha\) and \(D_\beta\) in \(\beta\) are constant, and the interfaces are in local equilibrium. Define \(\varphi(u)\) as the integral of diffusivity over composition, with no contribution from two-phase gaps:

\[
\varphi=\begin{cases}Du & (\alpha)\\ Du_s+D_\beta(u-u_1) & (\beta)\\ Du_s+K & (\gamma)\end{cases}
\qquad K=D_\beta(u_2-u_1).
\]

It is nondecreasing in \(u\) and continuous in \(x\). The flux divided by host density is \(-\varphi_x\), so

\[
u_t=\varphi_{xx},\qquad \varphi_x(0,t)=\varphi_x(L,t)=0. \tag{1}
\]

At the moving interfaces (1) is meant in its integrated form, which is conservation of solute. The mean composition \(\bar u=u_\gamma a_0/L\) is therefore constant.

**Theorem.**

(a) To leading order in the width \(u_2-u_1\), compared with the gaps \(u_\gamma-u_\beta\) and \(u_\beta-u_s\), there is one similarity solution for early growth. It has \(b-a=k\sqrt t\) with \(k>0\), and \(k\) does not depend on \(L\).

(b) If \(\bar u<u_s\), both compounds vanish, the last of them at a time
\[
t^*\le\frac{\bar u L^2}{3D(u_s-\bar u)}. \tag{2}
\]

(c) If \(u_s<\bar u<u_1\), then \(\gamma\) vanishes in finite time and \(\beta\) survives.

"Early" means that \(\gamma\) is not exhausted and that diffusion in \(\alpha\) has not felt the far wall, \(t\ll L^2/4D\). Parts (b) and (c) use (1) without the narrow-range approximation.

## Lemma 1: the flux criterion

Let \(q\) be the flux through \(\beta\) and \(j\) the flux entering \(\alpha\), both positive inward. Conservation at an interface moving with speed \(\dot s\) reads

\[
(u_{\rm left}-u_{\rm right})\,\dot s=J_{\rm left}-J_{\rm right}.
\]

No flux runs in the uniform \(\gamma\). To leading order in the width of \(\beta\), its composition may be replaced by \(u_\beta\) and its flux taken as uniform:

\[
(u_\gamma-u_\beta)\dot a=-q,\qquad (u_\beta-u_s)\dot b=q-j. \tag{3}
\]

The thickness \(w=b-a\) then obeys

\[
\dot w=\frac{q-j}{u_\beta-u_s}+\frac{q}{u_\gamma-u_\beta}=Aq-Bj, \tag{4}
\]

\[
A=\frac{u_\gamma-u_s}{(u_\gamma-u_\beta)(u_\beta-u_s)},\qquad B=\frac1{u_\beta-u_s}.
\]

Here the two fractions multiplying \(q\) were added using \((u_\gamma-u_\beta)+(u_\beta-u_s)=u_\gamma-u_s\). Hence \(\beta\) thickens precisely when

\[
\frac qj>\frac BA=\frac{u_\gamma-u_\beta}{u_\gamma-u_s}. \tag{5}
\]

The threshold is below one. The layer can lose more solute to \(\alpha\) than it receives through itself and still thicken, because it also converts \(\gamma\).

## Proof of (a)

With \(\varphi\) dropping by \(K\) across a quasi-steady \(\beta\), \(q=K/w\). In \(\alpha\), which is effectively semi-infinite at early times, put \(b=a_0+2\lambda\sqrt{Dt}\). The solution that equals \(u_s\) at \(b\) and vanishes far away is

\[
u=u_s\frac{\operatorname{erfc}(\eta)}{\operatorname{erfc}(\lambda)},\qquad \eta=\frac{x-a_0}{2\sqrt{Dt}}.
\]

Since \(d\operatorname{erfc}(\eta)/d\eta=-(2/\sqrt\pi)e^{-\eta^2}\), the flux at \(\eta=\lambda\) is

\[
j=-Du_x=\frac{j_0\,g(\lambda)}{\sqrt t},\qquad j_0=u_s\sqrt{\frac D\pi},\qquad g(\lambda)=\frac{e^{-\lambda^2}}{\operatorname{erfc}(\lambda)}.
\]

The function \(g\) is positive and increasing, because

\[
\frac1{g(\lambda)}=e^{\lambda^2}\operatorname{erfc}(\lambda)=\frac2{\sqrt\pi}\int_0^\infty e^{-s^2-2s\lambda}\,ds
\]

decreases with \(\lambda\). Insert \(w=k\sqrt t\), \(q=K/(k\sqrt t)\) and \(\dot b=\lambda\sqrt{D/t}\) in the second balance of (3) and multiply by \(\sqrt t\):

\[
\frac Kk=F(\lambda),\qquad F(\lambda)=(u_\beta-u_s)\sqrt D\,\lambda+j_0g(\lambda). \tag{6}
\]

The first balance gives \(\dot a=-F/[(u_\gamma-u_\beta)\sqrt t]\). Then \(\dot w=k/(2\sqrt t)=\dot b-\dot a\), with \(k=K/F\), becomes

\[
H(\lambda)=\frac K{2F}-\lambda\sqrt D-\frac F{u_\gamma-u_\beta}=0. \tag{7}
\]

\(F\) rises strictly from \(-\infty\) to \(+\infty\), so it has one zero \(\lambda_0\). A positive thickness requires \(F>0\), hence \(\lambda>\lambda_0\). On that range each term of \(H\) decreases; \(H\) falls from \(+\infty\) at \(\lambda_0\) to \(-\infty\). There is one root, and it has \(k=K/F>0\). The length \(L\) has not entered. ∎

The physical reason is that at any given time \(t>0\) the flux \(j\) is finite, while \(q=K/w\) diverges as the layer becomes thin. Under diffusion control, (5) is satisfied when \(w<AK\sqrt t/(Bj_0g)\). This limit grows as \(\sqrt t\), and a layer that starts from zero thickness stays below it.

**Explicit growth constant.** If \(|\lambda|\ll1\), then \(g\approx1\), and (4) gives

\[
\frac k2=\frac{AK}k-Bj_0\quad\Longrightarrow\quad k^2+2Bj_0k-2AK=0,
\]

\[
k=-Bj_0+\sqrt{B^2j_0^2+2AK}. \tag{8}
\]

The other root is negative. For large \(K\), as long as \(|\lambda|\) stays small, \(k\approx\sqrt{2AK}\). For small \(K\), expanding the square root gives \(k\approx AK/(Bj_0)\), so \(q/j=K/(kj_0)\) approaches the threshold \(B/A\) from above. A slow \(\beta\) grows little, but it grows.

## Lemma 2: the end of the supply

From (3), \(\dot a=-K/[(u_\gamma-u_\beta)k\sqrt t]\). Integration from \(a_0\) gives

\[
a=a_0-\frac{2K\sqrt t}{(u_\gamma-u_\beta)k}.
\]

If the early regime lasts that long, \(\gamma\) is exhausted at

\[
\sqrt{t_\gamma}=\frac{a_0(u_\gamma-u_\beta)k}{2K},\qquad w_\gamma=k\sqrt{t_\gamma}. \tag{9}
\]

Afterwards \(\beta\) alone occupies \(0<x<w\). Let \(\langle u\rangle\) be its mean composition. The solute in \(\alpha\) changes at the rate \(j-u_s\dot w\), since the advancing interface removes material of composition \(u_s\). Total conservation gives

\[
(\langle u\rangle-u_s)\dot w=-j-w\frac{d\langle u\rangle}{dt}. \tag{10}
\]

The last term is a small relaxation: \(\langle u\rangle\) falls from about \(u_\beta\) towards \(u_1\) and briefly supports the layer. Apart from it, \(\beta\) shrinks as long as \(\alpha\) still takes up solute. Whether \(\alpha\) saturates before \(\beta\) is used up is a question about \(\bar u\), not about the early value of \(q/j\).

## Lemma 3: the profile stays monotone

The proof of (b) needs \(u\) to be nonincreasing in \(x\), as it is initially. Extend \(u\) evenly about \(x=0\) and periodically with period \(2L\); the no-flux conditions permit this. Choose \(m\) in \((0,L)\) and compare \(u(x,t)\) with its mirror image \(u(2m-x,t)\) on \(m-L<x<m\). Initially \(u(x)\ge u(2m-x)\) there, because \(x\) is at least as close to a multiple of \(2L\) as \(2m-x\) is. At both ends of the interval the two functions agree by symmetry and periodicity. Both solve (1), and the comparison principle for diffusion with nondecreasing \(\varphi(u)\) preserves their order. As \(m\) is arbitrary, \(u\), and hence \(\varphi\), is nonincreasing on \((0,L)\) at all later times. ∎

While \(\gamma\) and \(\alpha\) both exist, the continuous \(\varphi\) must pass through the values belonging to \(\beta\). Thus \(\gamma\) cannot outlast \(\beta\) in this model.

## Proof of (b)

Take the moment

\[
G(t)=\frac12\int_0^L(L-x)^2u\,dx .
\]

Use (1) and integrate by parts twice:

\[
\begin{aligned}
\dot G&=\left[\tfrac12(L-x)^2\varphi_x\right]_0^L+\int_0^L(L-x)\varphi_x\,dx\\
&=0+\left[(L-x)\varphi\right]_0^L+\int_0^L\varphi\,dx\\
&=\int_0^L[\varphi(x,t)-\varphi(0,t)]\,dx. 
\end{aligned}\tag{11}
\]

The first bracket vanishes at \(L\) through its factor and at \(0\) through the no-flux condition.

While any compound remains, monotonicity places it at the surface, so \(\varphi(0,t)\ge Du_s\). Then at every point

\[
\varphi(x,t)-\varphi(0,t)\le D(u-u_s). \tag{12}
\]

In \(\alpha\) this follows from \(\varphi=Du\). In a compound the left side is at most zero by monotonicity, while the right side is positive. Integrating (12) gives

\[
\dot G\le-DL(u_s-\bar u). \tag{13}
\]

So \(G\) falls at no less than a fixed rate. The available fall is limited. Since \((L-x)^2\le L^2\), \(G(0)\le\bar uL^3/2\). For a lower bound, put \(f=(L-x)^2\). Both \(f\) and \(u\) are nonincreasing, so

\[
0\le\int_0^L\!\!\int_0^L[f(x)-f(y)][u(x)-u(y)]\,dx\,dy
=2L\int_0^L fu\,dx-2\int_0^L f\,dx\int_0^L u\,dx .
\]

With \(\int f=L^3/3\) and \(\int u=\bar uL\), this gives \(G\ge\bar uL^3/6\). The total fall is at most \(\bar uL^3/2-\bar uL^3/6=\bar uL^3/3\). Dividing by the rate in (13) yields (2). ∎

The bound diverges as \(\bar u\) approaches \(u_s\) from below, where the driving undersaturation disappears.

## Proof of (c)

If no compound were left, \(u\le u_s\) everywhere and \(\bar u\le u_s\), a contradiction. Some compound therefore remains at all times. Likewise, some \(\alpha\) remains, since otherwise \(\bar u\ge u_1\).

To exclude lasting \(\gamma\), let \(\Phi(u)=\int_0^u\varphi(v)\,dv\) and \(E=\int_0^L\Phi(u)\,dx\). Then

\[
\dot E=\int_0^L\varphi\,\varphi_{xx}\,dx=-\int_0^L\varphi_x^2\,dx.
\]

Interface terms cancel because \(\varphi\) is constant across each gap. While \(\gamma\) is present, \(\varphi\) falls by at least \(K\) between \(\gamma\) and \(\alpha\). The Cauchy–Schwarz inequality gives

\[
K^2\le\left(\int_0^L|\varphi_x|\,dx\right)^2\le L\int_0^L\varphi_x^2\,dx,
\]

so \(\dot E\le-K^2/L\). As \(E\ge0\), this can last no longer than \(LE(0)/K^2\). The compound that remains is \(\beta\). ∎

In final equilibrium \(\varphi\) is uniform. Since \(\alpha\) and \(\beta\) coexist, their compositions are \(u_s\) and \(u_1\). Solving \(\bar uL=u_1w_\infty+u_s(L-w_\infty)\) gives the lever rule

\[
w_\infty=L\,\frac{\bar u-u_s}{u_1-u_s}. \tag{14}
\]

## The oxidized niobium films

Let \(\gamma\) be Nb\(_2\)O\(_5\), \(\beta\) a single NbO-like suboxide and \(\alpha\) niobium with dissolved oxygen, near 573 K. A rough value is \(D=100\) nm²/s. The solubility \(u_s=0.01\) is an illustrative choice at the high end: extrapolating high-temperature solubilities in equilibrium with NbO to 573 K gives lower values, by a factor between about one and a hundred depending on the data used. For any \(u_s\) below 0.005 the suboxide survives in both films considered here. The values \(u_1=0.98\), \(u_2=1.02\), \(D_\beta=0.10\) nm²/s and \(a_0=2.0\) nm are chosen. Thus \(K=0.10\times0.04=0.0040\) nm²/s. The total solute is \(u_\gamma a_0=2.5\times2.0=5.0\) nm, and the critical film length is

\[
L_c=\frac{u_\gamma a_0}{u_s}=\frac{5.0}{0.01}=500\ \text{nm}.
\]

**Growth.** Here \(A=2.49/(1.50\times0.99)=1.677\), \(B=1/0.99=1.010\) and \(j_0=0.0564\) nm/s\(^{1/2}\). Equation (8) gives

\[
k=-0.0570+\sqrt{0.0570^2+2(1.677)(0.0040)}=0.0721\ \text{nm/s}^{1/2}.
\]

The full equation (7) gives the same value to these digits, with \(\lambda=-9.4\times10^{-5}\). The early flux ratio is \(q/j=0.98\), above the threshold \(1.50/2.49=0.60\). As \(q<j\), the \(\beta/\alpha\) interface retreats slightly; the layer thickens by consuming \(\gamma\).

A numerical solution of (1), in which no interface is tracked, tests these reduced equations. For \(L=1000\) nm at 600 s it gives 1.775 nm, against 1.766 nm from \(k\sqrt t\). About 0.005 nm of the difference comes from the finite width of the \(\beta\) range and about 0.004 nm from the discretization. Equation (9) gives \(\sqrt{t_\gamma}=2.0(1.50)(0.0721)/0.0080=27.0\) s\(^{1/2}\), hence \(t_\gamma=731\) s and \(w_\gamma=1.95\) nm. The numerical values are 729 s and a peak of 1.95 nm.

**Disappearance.** For \(L=1000\) nm, \(\bar u=0.005\), and (2) gives

\[
t^*\le\frac{0.005\times1000^2}{3\times100\times0.005}=3333\ \text{s}.
\]

An estimate follows by treating the oxide as thin and holding the face of an \(\alpha\) slab at \(u_s\). The missing solute \(u_s-u\) is zero at that face and has zero slope at \(L\). Its Fourier series, averaged over the slab, gives the condition that all oxygen has been absorbed:

\[
\frac{\bar u}{u_s}=1-\sum_{n=1,3,5,\ldots}\frac8{n^2\pi^2}\exp\!\left(-\frac{n^2\pi^2Dt^*}{4L^2}\right). \tag{15}
\]

The coefficient is the product of the sine coefficient \(4/(n\pi)\) and the mean \(2/(n\pi)\) of \(\sin(n\pi x/2L)\). The estimate is 1967 s; the simulation gives 1959 s. For \(L=600\) nm, closer to \(L_c\), they are 2308 s and 2299 s, with a bound of 6000 s. The simulated times carry a discretization error of up to about 3 s. The shorter film takes longer because its far wall reduces the uptake.

**Survival.** For \(L=400\) nm, \(\bar u=0.0125>u_s\), and (14) gives \(w_\infty=400(0.0025)/0.97=1.03\) nm, which the simulation reaches. Its peak, 2.05 nm, exceeds that of the long film. By then the wall has been felt, so (9) no longer applies; a smaller \(j\) favours \(\beta\) in (4). This layer also thickens and then shrinks, but stops at a finite thickness. A shrinking layer alone does not prove eventual disappearance.

## Where early growth fails

Suppose \(\beta\) is already 3 nm thick at the start, with \(\gamma\) and the long film unchanged. Then \(q=K/w\) is finite while \(j\) diverges as \(t^{-1/2}\), so (5) is violated at first. The simulation shows thinning to 1.975 nm at 281 s, then growth to 2.50 nm at 1000 s. At the minimum,

\[
\frac qj\approx\frac{0.0040/1.975}{0.0564/\sqrt{281}}=0.60,
\]

which is the threshold.

A slow interface reaction has a related effect. Represent it by an added diffusion length \(\ell\), so that \(q=K/(w+\ell)\). At \(w=0\), with \(\alpha\) still assumed to be held at \(u_s\), condition (5) is first met at

\[
t_{\rm on}=\left[\frac{j_0(u_\gamma-u_\beta)\ell}{K(u_\gamma-u_s)}\right]^2 .
\]

For \(\ell=1\) nm this is about 72 s. The direct \(\gamma/\alpha\) contact during the delay is not modelled further. If the barrier also limits the supply to \(\alpha\), the face of \(\alpha\) must first fill up to \(u_s\), and the delay can be several times longer.

## Relation to real films

The example resembles vacuum baking of niobium with its native oxide. A real oxide thickness of 5.4 nm, from a rough volume factor of 2.7, is plausible but on the thick side. The suboxide transport is a chosen input, and the peak depends on it: at fixed other values, changing \(K\) by a factor of ten up or down moves the thickness \(w_\gamma\) of (9) to 3.68 or 0.44 nm; the simulated peak for the larger \(K\) is 3.70 nm. Real oxide can contain several suboxides and may have some before heating, so its first response can be the thinning found above. Replacing NbO by NbO\(_2\) at the same \(K\) lowers the host-equivalent peak to 1.68 nm, but NbO\(_2\) swells more (a rough factor of 1.95 against 1.4), so its real thickness of about 3.3 nm is larger. The standard peak is about 2.7 nm in real thickness, or 6.5 cells of 0.42 nm, so a continuum description is marginal.

The time to disappear is sensitive to \(D\) and \(u_s\), whereas \(K\) does not enter the estimate (15). Heating by 10 K multiplies \(D\) by 1.49 for a rough barrier of 1.15 eV and, at fixed \(u_s\), shortens the time by that factor. For a film long enough to act as semi-infinite, uptake \(2u_s\sqrt{Dt/\pi}\) gives \(t^*\propto u_s^{-2}\); a 20% lower solubility lengthens it by a factor of 1.56. Extrapolation to 293 K at fixed \(u_s\) gives roughly \(3\times10^5\) years, but this is no forecast: if the solubility falls below the mean composition on cooling, here 0.005, the suboxide does not disappear at all.

The sealed boundary also matters. If every O\(_2\) impact adds two atoms, \(10^{-9}\) Torr supplies at most 5% of the original oxygen during the 1959 s. About \(2\times10^{-8}\) Torr could raise the mean of the 1000 nm film to \(u_s\) in that time, but a lower pressure already prevents disappearance, because the delay admits more gas. With a steady supply \(r\), a semi-infinite film has absorbed all oxygen when \(u_\gamma a_0+rt=2j_0\sqrt t\). This has a solution only if \(r\le j_0^2/(u_\gamma a_0)=6.4\times10^{-4}\) nm/s, or about \(5\times10^{-9}\) Torr if every impact counts. The far wall lowers this limit further. Grain-boundary transport and stress are omitted and not sized here. The criterion \(L>L_c\) therefore applies to a film with negligible gas uptake and a known solubility at the baking temperature. The numerical output below lists the values used.

## Numbers as computed

```
alpha diffusivity D = 100 nm^2/s at T = 573 K
alpha solubility u_s = 0.010 O per Nb
beta range = 0.98 to 1.02, gamma = 2.5 O per Nb
beta diffusivity = 0.10 nm^2/s, K = 0.0040 nm^2/s
first oxide a0 = 2.0 nm Nb-equivalent
first oxide, real thickness = 5.4 nm
volume factors beta, gamma = 1.4, 2.7
total solute u_gamma*a0 = 5.00 nm
critical film length = 500 nm
A = 1.6768, B = 1.0101
j0 = 0.05642 nm/s^0.5
lambda = -0.000094
k, full equation = 0.07210 nm/s^0.5
k, small-lambda formula = 0.07209 nm/s^0.5
early q*sqrt(t) = 0.05548 nm/s^0.5
early flux ratio q/j = 0.9835
threshold of q/j = 0.6024
beta at 100 s: formula 0.721, simulation 0.728 nm
beta at 300 s: formula 1.249, simulation 1.257 nm
beta at 600 s: formula 1.766, simulation 1.775 nm
gamma gone: formula 731, simulation 729 s
beta peak: formula 1.949, simulation 1.954 nm
beta peak, real thickness = 2.73 nm
peak in cells of 0.42 nm = 6.5
L = 1000 nm: mean = 0.00500 O per Nb
  beta gone: simulation 1959, slab estimate 1967, bound 3333 s
L = 600 nm: mean = 0.00833 O per Nb
  beta gone: simulation 2299, slab estimate 2308, bound 6000 s
L = 400 nm: mean = 0.01250 O per Nb
  beta at 100 s = 0.728 nm
  beta peak = 2.047 nm
  beta at 6000 s = 1.031 nm
  lever-rule final beta = 1.031 nm
thick start 3 nm: minimum 1.975 nm at 281 s
  at 1000 s = 2.499 nm
K x 10: peak formula 3.680, simulation 3.702 nm
K / 10: peak formula 0.435 nm
NbO2 as beta, same K: peak 1.681 nm
barrier length 1 nm: growth delayed about 72 s
10 K hotter (Q = 1.15 eV): D times 1.49
293 K: D times 2.2e-10, vanish time about 3e+05 years
solubility 20% lower: semi-infinite time times 1.56
oxygen in first oxide = 278 per nm^2
O2 at 1e-09 Torr adds at most 5.0 % by then
O2 pressure that could lift mean to u_s = 2.0e-08 Torr
```
